# Damping and negative eigenvalues in many-body dispersion with range-separated screening: a program that tests the result

```python
# MBD@rsSCS (atomic units): implementation and stability analysis.
# a0, c6, R0: free-atom polarizability, C6, radius; v: volume ratio; f(x)=1/(1+exp(-6(x-1))).
# Screening: B = 1/alpha(iu) + (1-f) T_GG, abar_i = tr sum_j (B^-1)_ij / 3, Rbar = R (abar/alpha)^(1/3).
# Oscillator matrix C = Omega D Omega, D = 1 + sqrt(abar) f T sqrt(abar), T = (1-3nn)/r^3.
# Under test: C has as many negative eigenvalues as 1/abar + f T; with kappa = a0/(2 beta R0)^3,
# g(x) = f(x)/x^3, x = r/(beta(Rbar_i+Rbar_j)): dimer of equivalent atoms D_min = 1-2 kappa g (threshold kappa = 1 outside the short-range rise of g),
# infinite chain D_min = 1-4 kappa sum g(nx), cluster bound by row sums of 2 sqrt(kappa_i kappa_j) g;
# 1/alpha + T_GG is positive; abar can nevertheless be negative; E equals the log-det integral.
import numpy as np, sympy as sp, mpmath as mp
from scipy.special import erf, zeta, expit
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.constants import physical_constants
from pyscf import gto, scf, lib
lib.num_threads(1)
scf.hf.MUTE_CHKFILE = True
MEV = 1e3*physical_constants['Hartree energy in eV'][0]
BETA = 0.83
rng = np.random.default_rng(7)
fermi = lambda x: expit(6.0*(x - 1.0))
g = lambda x: fermi(x)/x**3
width = lambda a: np.cbrt(np.sqrt(2/np.pi)*a/3)
kappa = lambda a, R, beta=BETA: a/(2*beta*R)**3

def pieces(fun, edges):
    return sum(quad(fun, lo, hi, epsabs=1e-12, epsrel=1e-10, limit=200)[0]
               for lo, hi in zip(edges[:-1], edges[1:]))

# ---------- implementation ----------
def geometry(pos):
    dr = pos[None] - pos[:, None]
    off = 1.0 - np.eye(len(pos))
    r = np.linalg.norm(dr, axis=-1) + np.eye(len(pos))
    n = dr/r[..., None]
    return r, n[..., :, None]*n[..., None, :], off

def blocks(X):
    N = X.shape[-3]
    return np.swapaxes(X, -3, -2).reshape(X.shape[:-4] + (3*N, 3*N)).copy()

def t_bare(r, nn):
    return (np.eye(3) - 3*nn)/r[..., None, None]**3

def t_gauss(r, nn, sig):
    z = r/sig
    th = 2*z*np.exp(-z*z)/np.sqrt(np.pi)
    return (erf(z) - th)[..., None, None]*t_bare(r, nn) + (2*z*z*th/r**3)[..., None, None]*nn

def screening_matrix(pos, al, R, beta, separate=True):   # al: (frequencies, atoms)
    r, nn, off = geometry(pos)
    s = width(al)
    sig = np.sqrt(s[:, :, None]**2 + s[:, None, :]**2)
    w = off*(1 - fermi(r/(beta*(R[:, None] + R[None])))) if separate else off
    B = blocks(w[..., None, None]*t_gauss(r, nn, sig))
    i = np.arange(B.shape[-1])
    B[:, i, i] += np.repeat(1/al, 3, axis=1)
    return B

def screen(pos, al, R, beta=BETA):
    B = screening_matrix(pos, al, R, beta)
    N = len(pos)
    E = np.broadcast_to(np.tile(np.eye(3), (N, 1)), (len(al), 3*N, 3))
    P = np.linalg.solve(B, E).reshape(len(al), N, 3, 3)
    return np.trace(P, axis1=2, axis2=3)/3

def t_long(pos, Rb, beta):
    r, nn, off = geometry(pos)
    x = r/(beta*(Rb[:, None] + Rb[None]))
    return blocks((off*fermi(x))[..., None, None]*t_bare(r, nn)), x, off

def grid(n, L):
    t, w = np.polynomial.legendre.leggauss(n)
    return L*(1 + t)/(1 - t), 2*L*w/(1 - t)**2

def mbd(pos, a0, c6, R0, v=1.0, beta=BETA, n=30, L=0.2):
    one = np.ones(len(pos))
    a, c, R = one*a0*v, one*c6*v**2, one*R0*np.cbrt(v)
    om = 4*c/(3*a*a)
    u, w = grid(n, L)
    ab = screen(pos, a/(1 + (np.r_[0.0, u][:, None]/om)**2), R, beta)
    a_s, c_s = ab[0], 3/np.pi*(w @ ab[1:]**2)
    assert a_s.min() > 0
    om_s = 4*c_s/(3*a_s**2)
    T = t_long(pos, R*np.cbrt(a_s/a), beta)[0]
    p = np.repeat(om_s*np.sqrt(a_s), 3)
    lam = np.linalg.eigvalsh(np.diag(np.repeat(om_s**2, 3)) + p[:, None]*T*p[None])
    E = 0.5*np.sqrt(lam[lam > 0]).sum() - 1.5*om_s.sum()
    return dict(a=a_s, c6=c_s, om=om_s, T=T, lam=lam, E=E)

def d_eigs(a, T):
    p = np.repeat(np.sqrt(a), 3)
    return np.linalg.eigvalsh(np.eye(len(p)) + p[:, None]*T*p[None])

def static_dmin(pos, a0, R0, beta=BETA):
    a, R = np.ones(len(pos))*a0, np.ones(len(pos))*R0
    ab = screen(pos, a[None], R, beta)[0]
    return d_eigs(ab, t_long(pos, R*np.cbrt(ab/a), beta)[0])[0], ab

line = lambda N, d: np.c_[np.zeros((N, 2)), d*np.arange(N)]

# ---------- closed forms, built on symbolic radial derivatives of erf(r/s)/r ----------
rs, ss, xs = sp.symbols('r s x', positive=True)
pot = sp.erf(rs/ss)/rs
tz = sp.lambdify((rs, ss), -sp.diff(pot, rs, 2), ['scipy', 'numpy'])
tx = sp.lambdify((rs, ss), -sp.diff(pot, rs)/rs, ['scipy', 'numpy'])

def dimer_abar1(r, a1, R1, a2, R2):
    s, w = np.hypot(width(a1), width(a2)), 1 - fermi(r/(BETA*(R1 + R2)))
    row = lambda t: a1*(1 - a2*t)/(1 - a1*a2*t*t)
    return (row(w*tz(r, s)) + 2*row(w*tx(r, s)))/3

def dimer_dmin(r, a, R):
    return 1 - 2*kappa(a, R)*g(r/(2*BETA*R*np.cbrt(dimer_abar1(r, a, R, a, R)/a)))

def chain_inf(d, a, R, beta=BETA):
    n = np.arange(1, 201)
    s, w = np.sqrt(2)*width(a), 1 - fermi(n*d/(2*beta*R))
    ab = (1/(1/a + 2*np.sum(w*tz(n*d, s))) + 2/(1/a + 2*np.sum(w*tx(n*d, s))))/3
    x = d/(2*beta*R*np.cbrt(ab/a))
    G = zeta(3)/x**3 - np.sum((1 - fermi(n*x))/(n*x)**3)
    return 1 - 4*kappa(a, R, beta)*G, ab, x, G

# ---------- Li atom: UHF-based TDHF polarizability and C6 ----------
bas = [[0, [0.01*2.5**k, 1.0]] for k in range(14)] + [[1, [0.01*2.5**k, 1.0]] for k in range(8)]
mol = gto.M(atom='Li 0 0 0', basis={'Li': bas}, spin=1, verbose=0)
rint, eri = mol.intor('int1e_r'), mol.intor('int2e')
def uhf(F, dm0=None):
    mf = scf.UHF(mol)
    mf.chkfile, mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = None, 1e-11, 1e-7, 200
    h = mol.intor('int1e_kin') + mol.intor('int1e_nuc') + F*rint[2]
    mf.get_hcore = lambda *args: h
    mf.kernel(dm0)
    assert mf.converged
    return mf
mf = uhf(0.0)
occ = [mf.mo_coeff[s][:, mf.mo_occ[s] > 0] for s in (0, 1)]
vir = [mf.mo_coeff[s][:, mf.mo_occ[s] == 0] for s in (0, 1)]
mo = lambda a, b, c, d: np.einsum('pqrs,pi,qj,rk,sl->ijkl', eri, a, b, c, d, optimize=True)
ApB, AmB = [[None]*2 for _ in (0, 1)], [[None]*2 for _ in (0, 1)]
for s in (0, 1):
    for t in (0, 1):
        J = mo(occ[s], vir[s], occ[t], vir[t])
        shape = (J.shape[0]*J.shape[1], J.shape[2]*J.shape[3])
        A, Bm = J.reshape(shape).copy(), J.reshape(shape).copy()
        if s == t:
            e, o = mf.mo_energy[s], mf.mo_occ[s] > 0
            A += np.diag((e[~o][None] - e[o][:, None]).ravel())
            A -= mo(occ[s], occ[s], vir[s], vir[s]).transpose(0, 2, 1, 3).reshape(shape)
            Bm -= J.transpose(0, 3, 2, 1).reshape(shape)
        ApB[s][t], AmB[s][t] = A + Bm, A - Bm
ApB, AmB = np.block(ApB), np.block(AmB)
dip = np.array([np.concatenate([(occ[s].T @ rint[k] @ vir[s]).ravel() for s in (0, 1)]) for k in range(3)])
AmBi = np.linalg.inv(AmB)
al_li = lambda u, k=2: 2*dip[k] @ np.linalg.solve(ApB + u*u*AmBi, dip[k])
aL = al_li(0.0)
assert abs(al_li(0.0, 0)/aL - 1) < 1e-5 and abs(al_li(0.0, 1)/aL - 1) < 1e-5
F = 5e-4
dmF = uhf(F, mf.make_rdm1()).make_rdm1()
a_ff = -np.sum((dmF[0] + dmF[1])*rint[2])/F
assert abs(a_ff/aL - 1) < 1e-3            # remainder is the F^2 hyperpolarizability term
ev, U = np.linalg.eigh(AmB)
S = U*np.sqrt(ev) @ U.T
w2, Z = np.linalg.eigh(S @ ApB @ S)
wn, fn = np.sqrt(w2), 2*(dip[2] @ S @ Z)**2
cL = 1.5*np.sum(np.outer(fn/wn, fn/wn)/(wn[:, None] + wn[None]))
assert abs(3/np.pi*pieces(lambda u: al_li(u)**2, [0, 0.3, 5, np.inf])/cL - 1) < 1e-5
RL, oL = 4.0, 4*cL/(3*aL**2)
aX, cX, RX, aP, cP, RP = 10.0, 30.0, 3.5, 320.0, 4000.0, 4.0
print(f"method: steepness 6, beta {BETA}; grid 30 points, scale 0.2 Ha; 1 Ha = {MEV:.1f} meV")
print(f"Li UHF 14s8p: E = {mf.e_tot:.5f} Ha")
print(f"Li alpha0: TDHF {aL:.2f}, finite field (F={F} au) {a_ff:.2f} bohr^3")
print(f"Li C6 = {cL:.1f} Ha bohr^6, omega = {oL:.5f} Ha, sigma(0) = {width(aL):.4f} bohr")
for nm, a, c, R in (('Li', aL, cL, RL), ('X', aX, cX, RX), ('P', aP, cP, RP)):
    print(f"{nm}: alpha {a:.2f} bohr^3, C6 {c:.1f} au, R0 {R} bohr, 2 beta R0 {2*BETA*R:.3f} bohr, kappa {kappa(a, R):.4f}")

# ---------- Gaussian tensor, self term, positivity ----------
mp.mp.dps = 30
vec, sg = (1.1, -2.0, 2.7), 3.1
r2, nn2, _ = geometry(np.array([[0, 0, 0], vec], float))
Tg = t_gauss(r2, nn2, sg)[0, 1]
vfun = lambda x, y, z: mp.erf(mp.sqrt(x*x + y*y + z*z)/sg)/mp.sqrt(x*x + y*y + z*z)
for i in range(3):
    for j in range(3):
        order = [0, 0, 0]; order[i] += 1; order[j] += 1
        assert abs(-float(mp.diff(vfun, vec, tuple(order))) - Tg[i, j]) < 1e-12
s1, s2, k0, r0 = 1.4, 3.5, 0.6, 4.2
form = quad(lambda r: 4*np.pi*r*r*np.exp(-r*r/s2**2)/(np.pi**1.5*s2**3)*np.sinc(k0*r/np.pi), 0, 40)[0]
assert abs(form - np.exp(-k0**2*s2**2/4)) < 1e-8
vk = 2/np.pi*quad(lambda k: np.exp(-k*k*(s1**2 + s2**2)/4)*np.sinc(k*r0/np.pi), 0, 10)[0]
assert abs(vk - erf(r0/np.hypot(s1, s2))/r0) < 1e-8
selfT = 2/(3*np.pi)*quad(lambda k: k*k*np.exp(-k*k*width(aL)**2/2), 0, 10, epsabs=1e-13)[0]
assert abs(selfT*aL - 1) < 1e-8
print(f"self term: alpha * T_GG(0) = {selfT*aL:.8f}")
gmin, bmin = np.inf, np.inf
for _ in range(30):
    pos, al = rng.uniform(0, 8, (10, 3)), rng.uniform(5, 300, 10)
    gmin = min(gmin, np.linalg.eigvalsh(screening_matrix(pos, al[None], al, BETA, False))[0, 0])
    r, nn, off = geometry(pos)
    bmin = min(bmin, d_eigs(al, blocks(off[..., None, None]*t_bare(r, nn)))[0])
assert gmin > -1e-14 and bmin < 0
print(f"30 dense clusters: min eig(1/alpha+T_GG) {gmin:.2e} bohr^-3; min eig bare D {bmin:.3g}")
for nm, a, R in (('X', aX, RX), ('Li', aL, RL), ('P', aP, RP)):
    best = (np.inf, 0)
    for d in np.arange(1.0, 8.01, 0.1):
        n = np.arange(1, int(60/d))
        cs = np.cos(np.linspace(0, np.pi, 121)[:, None]*n)*(1 - fermi(n*d/(2*BETA*R)))
        m = min((1 + 2*a*cs @ t(n*d, np.sqrt(2)*width(a))).min() for t in (tx, tz))
        best = min(best, (m, d))
    print(f"chain scan d=1..8 bohr, {nm}: min eig(alpha B) {best[0]:.3e} at d = {best[1]:.1f} bohr")

# ---------- screening, quadrature and energy on a mixed cluster ----------
pos4 = np.array([[0, 0, 0], [0, 0, 6], [5.5, 0, 2], [-1, 6, 4]], float)
a4, c4, R4 = np.array([aL, aL, aX, aX]), np.array([cL, cL, cX, cX]), np.array([RL, RL, RX, RX])
o4 = 4*c4/(3*a4**2)
for u in (0.0, 0.1):
    al, tr = a4/(1 + (u/o4)**2), np.zeros(4)
    for k in range(3):
        mu = np.zeros((4, 3))
        for _ in range(80):
            fld = np.tile(np.eye(3)[k], (4, 1))
            for i in range(4):
                for j in range(4):
                    if i != j:
                        dv = pos4[j] - pos4[i]; r = np.linalg.norm(dv); nv = dv/r
                        s, par = np.hypot(width(al[i]), width(al[j])), nv*(nv @ mu[j])
                        fld[i] -= (1 - fermi(r/(BETA*(R4[i] + R4[j]))))*(tz(r, s)*par + tx(r, s)*(mu[j] - par))
            mu = al[:, None]*fld
        tr += mu[:, k]/3
    assert np.allclose(tr, screen(pos4, al[None], R4)[0], rtol=1e-9, atol=0)
m4 = mbd(pos4, a4, c4, R4)
for i in (0, 2):
    cq = 3/np.pi*pieces(lambda u: screen(pos4, (a4/(1 + (u/o4)**2))[None], R4)[0, i]**2, [0, 0.3, np.inf])
    assert abs(cq/m4['c6'][i] - 1) < 1e-6
u15, w15 = grid(15, 0.6)
print(f"15-point grid, scale 0.6 Ha: relative error of free Li C6 {3/np.pi*(w15 @ (aL/(1+(u15/oL)**2))**2)/cL-1:.1e}")
def rpa_matrix(u, m):
    p = np.repeat(np.sqrt(m['a']/(1 + (u/m['om'])**2)), 3)
    return np.eye(len(p)) + p[:, None]*m['T']*p[None]
def e_rpa(m):
    sing = sorted(np.sqrt(-m['lam'][m['lam'] < 0]))
    return pieces(lambda u: np.linalg.slogdet(rpa_matrix(u, m))[1], [0] + sing + [0.5, np.inf])/(2*np.pi)
assert m4['lam'][0] > 0 and abs(e_rpa(m4) - m4['E']) < 1e-9
print("Li2X2 positions (bohr):", pos4.tolist())
print(f"Li2X2: abar {np.round(m4['a'], 3).tolist()} bohr^3, E {m4['E']:.7f}, log-det {e_rpa(m4):.7f} Ha")
far = mbd(line(2, 40.0), aL, cL, RL)['E']*40.0**6/(-cL)
assert abs(far - 1) < 1e-4
print(f"Li2 at 40 bohr: E/(-C6/r^6) = {far:.6f}")

# ---------- g(x) and the dimer ----------
gs = 1/(1 + sp.exp(-6*(xs - 1)))/xs**3
assert sp.simplify(sp.diff(gs, xs).subs(xs, 1)) == 0 and sp.diff(gs, xs, 2).subs(xs, 1) < 0
xmax = minimize_scalar(lambda x: -g(x), bounds=(0.7, 2), method='bounded', options={'xatol': 1e-9}).x
xmin = minimize_scalar(g, bounds=(0.2, 0.9), method='bounded', options={'xatol': 1e-9}).x
assert abs(xmax - 1) < 1e-5 and abs(xmin - brentq(lambda x: 2*x*(1 - fermi(x)) - 1, 0.3, 0.9)) < 1e-5
xlow = brentq(lambda x: g(x) - g(xmax), 0.1, xmin)
print(f"g: max {g(xmax):.4f} at x={xmax:.4f}; min {g(xmin):.4f} at x={xmin:.4f}; equals max again at x={xlow:.4f}")
rr = np.arange(3.0, 14.0, 0.1)
for v in (1.0, 0.7):
    for kap in (0.98, 1.02):
        low = min(mbd(line(2, r), kap*(2*BETA*4.0)**3, cP, 4.0, v, n=10)['lam'][0] for r in rr)
        assert (low < 0) == (kap > 1)
        print(f"dimer scan 3-14 bohr, R0=4, v={v}, kappa={kap}: lowest lambda {low:+.3e} Ha^2")
lamP = lambda r: mbd(line(2, r), aP, cP, RP, n=10)['lam'][0]
def roots(fun):
    y = np.array([fun(r) for r in rr])
    return [brentq(fun, rr[i], rr[i+1], xtol=1e-11) for i in np.where(y[:-1]*y[1:] < 0)[0]]
rt1, rt2 = roots(lamP), roots(lambda r: dimer_dmin(r, aP, RP))
assert len(rt1) == 2 and len(rt2) == 2 and np.allclose(rt1, rt2, atol=1e-7)
print(f"P2 unstable window around the maximum of g: {rt1[0]:.4f} to {rt1[1]:.4f} bohr")

# ---------- negative screened polarizability ----------
for v in (1.0, 0.5):
    a2, R2 = aL*v, RL*np.cbrt(v)
    num = lambda r: screen(line(2, r), np.array([[aX, a2]]), np.array([RX, R2]))[0, 0]
    rc = brentq(num, 1, 6, xtol=1e-11)
    assert abs(rc - brentq(lambda r: dimer_abar1(r, aX, RX, a2, R2), 1, 6, xtol=1e-11)) < 1e-7
    Bq = screening_matrix(line(2, rc - 0.5), np.array([[aX, a2]]), np.array([RX, R2]), BETA)
    assert num(rc - 0.5) < 0 < np.linalg.eigvalsh(Bq)[0, 0]
    print(f"X-Li, v(Li)={v}: abar_X<0 below {rc:.4f} bohr; 0.5 bohr inside: {num(rc-0.5):.3f} bohr^3")

# ---------- inertia and the cluster bound ----------
used, nneg, gap = 0, 0, np.inf
for trial in range(61):
    if trial == 60:
        pos, kind = line(12, 6.0), np.ones(12, int)
    else:
        while True:
            pos = rng.uniform(0, 16, (6, 3)); r, _, off = geometry(pos)
            if r[off > 0].min() > 5: break
        kind = rng.integers(0, 3, 6)
    a, R = np.array([aX, aL, aP])[kind], np.array([RX, RL, RP])[kind]
    ab = screen(pos, a[None], R)[0]
    if ab.min() <= 0: continue
    T, x, off = t_long(pos, R*np.cbrt(ab/a), BETA)
    om = np.repeat(10**rng.uniform(-1.5, 0.5, len(pos)), 3)
    p = om*np.repeat(np.sqrt(ab), 3)
    nC = np.sum(np.linalg.eigvalsh(np.diag(om**2) + p[:, None]*T*p[None]) < 0)
    assert nC == np.sum(np.linalg.eigvalsh(np.diag(np.repeat(1/ab, 3)) + T) < 0)
    kp = np.sqrt(kappa(a, R))
    bound = 1 - np.max(np.sum(off*2*np.outer(kp, kp)*g(x), axis=1))
    gap = min(gap, d_eigs(ab, T)[0] - bound)
    used += 1; nneg += nC
assert used >= 20 and nneg > 0 and gap > -1e-12
print(f"inertia and bound: {used} clusters, {nneg} negative modes, smallest D_min - bound {gap:.4f}")

# ---------- worked example: linear Li_N ----------
d = 6.0
print(f"Li_N chain, d = {d} bohr, v = 1; abar in bohr^3, E omits negative modes")
first = None
for N in (2, 3, 4, 5, 6, 8, 12):
    m = mbd(line(N, d), aL, cL, RL)
    De, k = d_eigs(m['a'], m['T']), int(np.sum(m['lam'] < 0))
    assert k == np.sum(De < 0)
    assert np.linalg.eigvalsh(screening_matrix(line(N, d), np.full((1, N), aL), np.full(N, RL), BETA))[0, 0] > 0
    if k and first is None: first = N
    print(f"N={N}: abar end {m['a'][0]:.2f} mid {m['a'][N//2]:.2f}, D_min {De[0]:+.4f}, neg {k}, E/N {m['E']/N*MEV:.2f} meV")
assert first is not None and first > 2
print(f"first unstable length among those listed: N = {first}")
m2 = mbd(line(2, d), aL, cL, RL)
x2 = d/(2*BETA*RL*np.cbrt(m2['a'][0]/aL))
assert abs(d_eigs(m2['a'], m2['T'])[0] - dimer_dmin(d, aL, RL)) < 1e-10
print(f"Li2: C6bar {m2['c6'][0]:.1f} au, omegabar {m2['om'][0]:.5f} Ha, x {x2:.4f}, g {g(x2):.4f}, E {m2['E']:.6f} Ha")
m6 = mbd(line(6, d), aL, cL, RL)
ustar = brentq(lambda u: np.linalg.eigvalsh(rpa_matrix(u, m6))[0], 0, 0.5, xtol=1e-13)
assert abs(ustar - np.sqrt(-m6['lam'][0])) < 1e-9 and abs(e_rpa(m6) - m6['E']) < 1e-7
print(f"Li6: lambda_min {m6['lam'][0]:.4e} Ha^2, last zero of det at u = {ustar:.5f} Ha")
print(f"Li6: E without negative modes {m6['E']:.6f} Ha, integral of ln|det| {e_rpa(m6):.6f} Ha")
Dinf, abinf, xinf, Ginf = chain_inf(d, aL, RL)
D30, D60 = static_dmin(line(30, d), aL, RL), static_dmin(line(60, d), aL, RL)
assert abs(D60[1][30]/abinf - 1) < 1e-8
assert abs(D60[0] - Dinf) < min(0.03, abs(D30[0] - Dinf))     # finite length: error ~ ln N / N^2
print(f"infinite chain: abar {abinf:.2f} bohr^3, x {xinf:.4f}, sum g {Ginf:.4f}, D_min {Dinf:+.4f}")
print(f"finite chains: D_min {D30[0]:+.4f} (N=30), {D60[0]:+.4f} (N=60)")
dc = brentq(lambda q: chain_inf(q, aL, RL)[0], 6, 14)
dc60 = brentq(lambda q: static_dmin(line(60, q), aL, RL)[0], 6, 14, xtol=1e-6)
assert 0 < dc - dc60 < 0.02*dc
print(f"critical spacing: {dc:.3f} bohr (infinite, x = {chain_inf(dc, aL, RL)[2]:.4f}), {dc60:.3f} bohr (N=60)")
bc = brentq(lambda b: chain_inf(d, aL, RL, b)[0], BETA, 1.5)
bc60 = brentq(lambda b: static_dmin(line(60, d), aL, RL, b)[0], BETA, 1.5, xtol=1e-6)
assert abs(bc - bc60) < 0.02*bc
print(f"critical beta at d = {d} bohr: {bc:.4f} (infinite), {bc60:.4f} (N=60)")
DX, DX60 = chain_inf(2.5, aX, RX), static_dmin(line(60, 2.5), aX, RX)[0]
assert DX[0] > 0 and abs(DX60 - DX[0]) < 0.03
print(f"X chain d=2.5 bohr: abar {DX[1]:.2f} bohr^3, x {DX[2]:.4f}, sum g {DX[3]:.4f}, D_min {DX[0]:+.4f}, N=60 {DX60:+.4f}")
print("done: every assertion held")
```

Output:

```
method: steepness 6, beta 0.83; grid 30 points, scale 0.2 Ha; 1 Ha = 27211.4 meV
Li UHF 14s8p: E = -7.43260 Ha
Li alpha0: TDHF 170.02, finite field (F=0.0005 au) 169.95 bohr^3
Li C6 = 1477.9 Ha bohr^6, omega = 0.06817 Ha, sigma(0) = 3.5626 bohr
Li: alpha 170.02 bohr^3, C6 1477.9 au, R0 4.0 bohr, 2 beta R0 6.640 bohr, kappa 0.5807
X: alpha 10.00 bohr^3, C6 30.0 au, R0 3.5 bohr, 2 beta R0 5.810 bohr, kappa 0.0510
P: alpha 320.00 bohr^3, C6 4000.0 au, R0 4.0 bohr, 2 beta R0 6.640 bohr, kappa 1.0931
self term: alpha * T_GG(0) = 1.00000000
30 dense clusters: min eig(1/alpha+T_GG) 1.30e-06 bohr^-3; min eig bare D -3.09e+03
chain scan d=1..8 bohr, X: min eig(alpha B) 3.741e-03 at d = 1.0 bohr
chain scan d=1..8 bohr, Li: min eig(alpha B) -3.058e-01 at d = 1.0 bohr
chain scan d=1..8 bohr, P: min eig(alpha B) -5.388e-01 at d = 1.0 bohr
15-point grid, scale 0.6 Ha: relative error of free Li C6 -2.9e-05
Li2X2 positions (bohr): [[0.0, 0.0, 0.0], [0.0, 0.0, 6.0], [5.5, 0.0, 2.0], [-1.0, 6.0, 4.0]]
Li2X2: abar [152.101, 151.928, 8.402, 9.15] bohr^3, E -0.0074843, log-det -0.0074843 Ha
Li2 at 40 bohr: E/(-C6/r^6) = 1.000007
g: max 0.5000 at x=1.0000; min 0.3778 at x=0.5298; equals max again at x=0.3243
dimer scan 3-14 bohr, R0=4, v=1.0, kappa=0.98: lowest lambda +1.002e-04 Ha^2
dimer scan 3-14 bohr, R0=4, v=1.0, kappa=1.02: lowest lambda -8.561e-05 Ha^2
dimer scan 3-14 bohr, R0=4, v=0.7, kappa=0.98: lowest lambda +1.001e-04 Ha^2
dimer scan 3-14 bohr, R0=4, v=0.7, kappa=1.02: lowest lambda -8.554e-05 Ha^2
P2 unstable window around the maximum of g: 4.7851 to 7.6519 bohr
X-Li, v(Li)=1.0: abar_X<0 below 3.4064 bohr; 0.5 bohr inside: -2.965 bohr^3
X-Li, v(Li)=0.5: abar_X<0 below 2.6730 bohr; 0.5 bohr inside: -3.592 bohr^3
inertia and bound: 61 clusters, 32 negative modes, smallest D_min - bound 0.1109
Li_N chain, d = 6.0 bohr, v = 1; abar in bohr^3, E omits negative modes
N=2: abar end 152.16 mid 152.16, D_min +0.4258, neg 0, E/N -67.82 meV
N=3: abar end 162.29 mid 129.25, D_min +0.0873, neg 0, E/N -135.67 meV
N=4: abar end 159.62 mid 140.05, D_min -0.1082, neg 1, E/N -175.16 meV
N=5: abar end 160.55 mid 151.04, D_min -0.2375, neg 1, E/N -147.80 meV
N=6: abar end 160.26 mid 148.02, D_min -0.3268, neg 1, E/N -136.84 meV
N=8: abar end 160.33 mid 146.03, D_min -0.4402, neg 1, E/N -142.00 meV
N=12: abar end 160.33 mid 146.53, D_min -0.5505, neg 2, E/N -144.74 meV
first unstable length among those listed: N = 4
Li2: C6bar 1281.1 au, omegabar 0.07378 Ha, x 0.9377, g 0.4944, E -0.004985 Ha
Li6: lambda_min -2.0527e-03 Ha^2, last zero of det at u = 0.04531 Ha
Li6: E without negative modes -0.030172 Ha, integral of ln|det| -0.030172 Ha
infinite chain: abar 146.59 bohr^3, x 0.9494, sum g 0.7317, D_min -0.6998
finite chains: D_min -0.6625 (N=30), -0.6878 (N=60)
critical spacing: 9.070 bohr (infinite, x = 1.3685), 9.052 bohr (N=60)
critical beta at d = 6.0 bohr: 1.0725 (infinite), 1.0657 (N=60)
X chain d=2.5 bohr: abar 14.29 bohr^3, x 0.3820, sum g 2.0421, D_min +0.5835, N=60 +0.5954
done: every assertion held
```
